# Electron-electron energy exchange against LO-phonon emission in GaAs

## Problem

Electrons in the \(\Gamma\) valley of GaAs are heated to \(T_e=500\) K while the lattice stays at 77 K. Follow one of them, the test electron, at energy \(E=0.20\) eV. It can emit longitudinal optical (LO) phonons, and it can share its energy with the other electrons.

(a) Find the mean power \(P_{LO}\) that it gives to the phonons.

(b) Find the mean power \(P_{ee}\) that it gives to the other electrons, and the density \(n_c\) at which the two powers are equal.

(c) How does \(n_c\) depend on the treatment of screening?

(d) Is the energy distribution a heated Maxwellian once \(n\) exceeds \(n_c\)?

Use a parabolic band with these rough GaAs values: \(m=0.067\,m_e\), relative permittivities 12.9 (static) and 10.9 (high frequency), and \(\hbar\omega_{LO}=36\) meV. Below, \(\epsilon_s\) and \(\epsilon_\infty\) are the corresponding absolute permittivities, in SI units.

## (a) Power to the phonons

Both losses follow from one formula. An electron going from \(\mathbf k\) to \(\mathbf k-\mathbf q\) gives its surroundings the energy

\[
\hbar\omega=\frac{\hbar^2kq\cos\theta}{m}-\frac{\hbar^2q^2}{2m}. \tag{1}
\]

It couples to the fluctuating potential of the medium. By the golden rule, the rate is \((e^2/\hbar^2)\int d^3q\,S(q,\omega)/(2\pi)^3\), where \(S\) is the spectrum of those fluctuations. A charge density \(\rho\) placed in the medium produces the potential \(\rho/(\epsilon q^2)\), so the dissipative part of the response is \(\mathrm{Im}[-1/\epsilon]/q^2\). The fluctuation-dissipation theorem then gives \(S=2\hbar(1+N)\,\mathrm{Im}[-1/\epsilon]/q^2\), with \(N(\omega)\) the Bose function at the temperature of the medium. Weighting each event by \(\hbar\omega\) gives the power

\[
P=\frac{2e^2}{\hbar}\int\!\frac{d^3q}{(2\pi)^3}\,\frac{\hbar\omega\,(1+N)}{q^2}\,\mathrm{Im}\!\left[\frac{-1}{\epsilon(q,\omega)}\right]. \tag{2}
\]

For the lattice,

\[
\epsilon(\omega)=\epsilon_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2},\qquad \omega_{TO}^2=\omega_{LO}^2\frac{\epsilon_\infty}{\epsilon_s},
\]

where the second relation makes \(\epsilon(0)=\epsilon_s\). Therefore

\[
-\frac1\epsilon=-\frac1{\epsilon_\infty}+\frac{1}{\epsilon_\infty}\frac{\omega_{LO}^2-\omega_{TO}^2}{\omega_{LO}^2-\omega^2}.
\]

Near the pole, with \(\omega\to\omega+i0\), the last fraction has the imaginary part \((\omega_{LO}^2-\omega_{TO}^2)\,\pi\,\delta(\omega-\omega_{LO})/(2\omega_{LO})\). Hence, for \(\omega>0\),

\[
\mathrm{Im}\!\left[\frac{-1}{\epsilon}\right]=\frac{\pi}{2}\,\omega_{LO}\Delta\,\delta(\omega-\omega_{LO}),\qquad \Delta=\frac1{\epsilon_\infty}-\frac1{\epsilon_s}.
\]

At 77 K the phonon occupation is 0.004, so \(N\) is dropped. In (2), \(d^3q/[(2\pi)^3q^2]=dq\,d(\cos\theta)/4\pi^2\). From (1), \(\partial\omega/\partial\cos\theta=\hbar kq/m\), so the angular integral of the delta function is \(m/(\hbar kq)\). This leaves

\[
P_{LO}=\frac{e^2m\,\omega_{LO}^2\Delta}{4\pi\hbar k}\,\ell,\qquad \ell=\int\frac{dq}{q}. \tag{3}
\]

Let \(k'\) be the wavevector after emission, \(k'^2=k^2-2m\omega_{LO}/\hbar\). The condition \(|\cos\theta|\le1\) reads \(q^2-2kq+k^2-k'^2\le0\), so \(q\) runs from \(k-k'\) to \(k+k'\). Then

\[
\ell=\ln\frac{k+k'}{k-k'}=2\,\mathrm{arcosh}\sqrt{\frac{E}{\hbar\omega_{LO}}}.
\]

Here \(E/\hbar\omega_{LO}=5.56\) and \(\ell=3.00\). One phonon is emitted every 0.200 ps, and \(P_{LO}=36\ \text{meV}/0.200\ \text{ps}=0.180\) eV/ps.

## (b) Power to the electrons

Take first a partner at rest, since \(E\) is 4.6 times \(k_BT_e=43.1\) meV. Part (c) removes this simplification. The centre of mass moves at \(v/2\), and the relative velocity \(v\) turns through an angle \(\theta\). The partner leaves with squared speed \(v^2(1-\cos\theta)/2\), so it receives \(E\sin^2(\theta/2)\). The relative wavevector is \(k/2\), hence \(q=k\sin(\theta/2)\).

For the potential \(e^2/[\epsilon_s(q^2+\kappa^2)]\) and reduced mass \(m/2\), the Born amplitude is

\[
|f|=\frac{m}{\hbar^2}\,\frac{e^2}{4\pi\epsilon_s}\,\frac{1}{q^2+\kappa^2}.
\]

The Born parameter \(e^2/(4\pi\epsilon_s\hbar v)\) is 0.17, small enough for an estimate but not negligible; the size of the error is given at the end. The electrons are treated as distinguishable. With \(d\Omega=2\pi\sin\theta\,d\theta=8\pi q\,dq/k^2\),

\[
P_{ee}=nv\int d\Omega\,|f|^2E\,\frac{q^2}{k^2}
=nv\,\frac{8\pi E}{k^4}\left(\frac{m e^2}{4\pi\epsilon_s\hbar^2}\right)^{\!2}\int_0^k\frac{q^3\,dq}{(q^2+\kappa^2)^2}.
\]

Inserting \(v=\hbar k/m\) and \(E=\hbar^2k^2/2m\) gives

\[
P_{ee}=\frac{n e^4}{4\pi\epsilon_s^2\hbar k}\,L. \tag{4}
\]

The integral \(L\) follows from the substitution \(u=q^2\):

\[
L=\frac12\left[\ln(u+\kappa^2)+\frac{\kappa^2}{u+\kappa^2}\right]_0^{k^2}
=\frac12\left[\ln(1+b)-\frac{b}{1+b}\right],\qquad b=\frac{k^2}{\kappa^2}.
\]

Both powers carry the same factor \(1/k\). Equating (3) and (4) therefore leaves

\[
n_cL(n_c)=n_0\,\ell,\qquad n_0=\frac{\epsilon_s^2m\,\omega_{LO}^2\Delta}{e^2}. \tag{5}
\]

With the plasma frequency \(\omega_p^2=ne^2/(\epsilon_sm)\), this is \(\omega_p^2L=\omega_{LO}^2(\epsilon_s/\epsilon_\infty-1)\,\ell\). The scale is thus set by comparing the plasma frequency with the phonon frequency. The polar coupling is weak because the two permittivities are close, and this lowers the density needed. The frequencies coincide at \(8.12\times10^{17}\) cm\(^{-3}\), and \(\epsilon_s/\epsilon_\infty-1=0.1835\), so

\[
n_0=0.1835\times8.12\times10^{17}=1.49\times10^{17}\ \text{cm}^{-3}.
\]

The energy of the test electron enters through the logarithms.

Without screening, \(\kappa=0\), \(L\) diverges, and any density would suffice: distant collisions with tiny transfers would carry unlimited power. A screening length is therefore part of the estimate. For a nondegenerate gas the static Debye value is

\[
\kappa^2=\frac{ne^2}{\epsilon_sk_BT_e}.
\]

Since \(\kappa\) depends on \(n\), (5) must be solved numerically. The lower root is \(n_c=3.65\times10^{17}\) cm\(^{-3}\), where the Debye length is 9.2 nm, \(b=29.6\) and \(L=1.227\). Indeed \(3.65\times1.227=4.48\), equal to \(1.491\times3.004\).

For partners at rest, this value hardly moves with energy. At \(T_e=500\) K it is 3.66, 3.65 and 3.61 (in \(10^{17}\) cm\(^{-3}\)) for \(E=0.15\), 0.20 and 0.28 eV, because both logarithms grow together. It does move with temperature: at \(E=0.20\) eV it is 5.5 at 300 K and 3.0 at 700 K. In this model a hotter gas has a longer Debye length and so a larger \(L\). Both trends change in part (c), once the partners move and the screening is dynamic.

## (c) What screening changes

**Length of the static screening.** If the Debye length is multiplied by 10 or by 100 at each density, \(n_c\) falls to \(1.1\times10^{17}\) or \(0.67\times10^{17}\) cm\(^{-3}\). The fall is slow because \(L\approx\ln(k/\kappa)-\tfrac12\) for large \(b\).

In the opposite limit, small \(b\), expansion gives \(L\approx b^2/4\). As \(b\propto1/n\), the product \(nL\) then decreases as \(1/n\). So \(P_{ee}/P_{LO}\) has a maximum in this model. It is 2.6, at \(5\times10^{18}\) cm\(^{-3}\), which lies far above the effective density of states \(9.4\times10^{17}\) cm\(^{-3}\), where the nondegenerate formula has failed.

**Thermal partners.** Equation (2) also holds when the medium is the electron gas. Write \(\epsilon=\epsilon_s\epsilon_r\), change the variable from \(\cos\theta\) to \(\omega\), and define \(\Lambda\) as the quantity that replaces \(L\) in (4). The prefactors combine to

\[
\Lambda=\frac{2}{\pi\omega_p^2}\int\frac{dq}{q}\int d\omega\,\omega(1+N)\,\frac{\mathrm{Im}\,\epsilon_r}{|\epsilon_r|^2}, \tag{6}
\]

with \(N\) now taken at \(T_e\) and \(\omega\) limited by (1). In the random-phase approximation each electron, of velocity \(\mathbf u\), responds to the total potential with recoil \(R=\hbar q^2/2m\):

\[
\epsilon_r=1-\frac{m\omega_p^2}{\hbar q^2}\left\langle\frac{1}{\omega-\mathbf q\!\cdot\!\mathbf u-R+i0}-\frac{1}{\omega-\mathbf q\!\cdot\!\mathbf u+R+i0}\right\rangle.
\]

The average is over the Maxwellian. Static screening keeps this numerator \(\mathrm{Im}\,\epsilon_r\) but replaces \(|\epsilon_r|^2\) by \((1+\kappa^2/q^2)^2\). For partners at rest, \(\mathrm{Im}\,\epsilon_r\) consists of delta functions at \(\omega=\pm R\). The factor \(1+N\) is then 1 for \(\omega>0\) and 0 for \(\omega<0\), so only \(\omega=R\) contributes, and (6) returns \(L\).

Integrating (6) numerically with static screening gives a crossover at \(6.5\times10^{17}\) cm\(^{-3}\), 1.8 times the value for partners at rest. Moving partners can also give energy to the test electron, through the part of (6) with \(\omega<0\). At this density \(\Lambda=4.48/6.54=0.68\), against \(L=0.96\). The density must rise by more than the logarithm falls, because extra electrons also shorten the screening length.

**Dynamic screening.** A fast electron outruns its screening cloud. To see the consequence, put \(\mathbf u=0\) in \(\epsilon_r\):

\[
\epsilon_r=1-\frac{\omega_p^2}{\omega^2-R^2}.
\]

This vanishes at \(\omega_q^2=\omega_p^2+R^2\), which is a plasmon at small \(q\) and a single recoiling electron at large \(q\). The loss function is \(\mathrm{Im}[-1/\epsilon_r]=\pi\omega_p^2\,\delta(\omega-\omega_q)/(2\omega_q)\), so the frequency integral in (6) is \(\pi\omega_p^2/2\) for every allowed \(q\). By (1), the allowed \(q\) satisfy \(\omega_q\le vq-R\). Squaring and using \(2vqR=v^2q^3/k\) gives

\[
\omega_p^2\le v^2q^2\left(1-\frac qk\right).
\]

For \(\hbar\omega_p\ll E\) the range is therefore \(\omega_p/v\lesssim q\lesssim k\), and

\[
\Lambda\approx\ln\frac{kv}{\omega_p}=\ln\frac{2E}{\hbar\omega_p}. \tag{7}
\]

Static screening suppresses transfers below \(\kappa=\omega_p/\sqrt{k_BT_e/m}\). Dynamic screening admits them down to \(\omega_p/v\), which is smaller by \(\sqrt{2E/k_BT_e}=3.0\). In this fast limit the added loss is plasmon emission. It is counted in \(P_{ee}\) on the assumption that plasmons decay back into the electron gas.

For the thermal gas, (6) was integrated with the full \(\epsilon_r\), the plasmon line being given a small width by \(\omega\to\omega+0.02\,i\omega_p\) in \(\epsilon_r\). The crossover is at \(2.0\times10^{17}\) cm\(^{-3}\), where \(\hbar\omega_p=18\) meV and \(\Lambda=2.2\); removing the added width raises \(\Lambda\) by about 1 %, from 2.20 to 2.22, and lowers the crossover from 2.04 to \(2.01\times10^{17}\) cm\(^{-3}\). At the same density, static screening gives 1.15. Formula (7) would give \(\ln(400/18.0)=3.1\), so at 4.6 \(k_BT_e\) the test electron is not yet in the fast limit. Nor is the gain over static screening mainly plasmon emission here. About nine tenths of it comes from \(q\) above roughly \(\kappa/2\), where the thermal gas has no sharp plasmon. About half of the gain lies between \(\kappa/2\) and \(\kappa\), where the plasmon is strongly damped, and a little under half lies above \(\kappa\), where it reflects weaker screening of individual collisions.

The trends found in (b) do not carry over. With dynamic screening and thermal partners, the crossover at 500 K falls from about 2.8 to \(1.7\times10^{17}\) cm\(^{-3}\) as \(E\) rises from 0.15 to 0.28 eV. At \(E=0.20\) eV it rises from about 1.6 to \(2.8\times10^{17}\) cm\(^{-3}\) as \(T_e\) goes from 300 to 700 K. The temperature trend arises because, at fixed density and with dynamic screening, hotter partners take less net energy from the test electron.

**Screening of the phonon coupling.** Static screening would also weaken the phonon field, replacing \(dq/q\) in \(\ell\) by \(q^3dq/(q^2+\kappa^2)^2\). For partners at rest, the crossover then drops from 3.65 to \(2.1\times10^{17}\) cm\(^{-3}\). But the gas must respond at \(\omega_{LO}\), above its plasma frequency, where it follows poorly and can enhance the field.

At the density of the dynamic crossover, \(\ell=3.00\) becomes 2.10 with static screening. With the factor \(1/|\epsilon_r(q,\omega_{LO})|^2\), taken with background \(\epsilon_\infty\), it becomes 3.49. The static correction thus has the wrong sign here. The dynamic figure leaves out the frequency shift of the coupled plasmon-phonon modes.

| Screening and partners | \(n_c\) (\(10^{17}\) cm\(^{-3}\)) |
|---|---|
| None | tends to 0 |
| Static, at rest | 3.7 |
| Static, at rest, phonon screened too | 2.1 |
| Static, thermal | 6.5 |
| Dynamic, thermal | 2.0 |

The last two rows differ in screening alone: dynamic screening lowers the crossover by a factor of a little over 3. For electrons treated as distinguishable, the estimate is therefore a few times \(10^{17}\) cm\(^{-3}\), and its first digit depends on the screening model.

## (d) Is the distribution then Maxwellian?

Electron collisions alone would make it so. Reversing a transfer changes \(1+N\) into \(N\), and \(N/(1+N)=e^{-\hbar\omega/k_BT_e}\). Test electrons colliding with a bath at \(T_e\) therefore obey detailed balance and settle into a Maxwellian at \(T_e\). Phonon emission into a cold lattice has almost no reverse process, because few phonons are present to be absorbed, and it removes electrons from the tail.

The competition can be followed with a master equation for the energy of test electrons. They exchange energy with a Maxwellian bath held at 500 K, at rates taken from the statically screened integrand of (6), and they drop by \(\hbar\omega_{LO}\) at the rate \(P_{LO}/\hbar\omega_{LO}\). The steady state was found numerically on an energy grid of spacing \(0.05\,\hbar\omega_{LO}\) reaching \(14\,\hbar\omega_{LO}\). In the table, \(n_c=3.65\times10^{17}\) cm\(^{-3}\), and the power ratio is that for partners at rest. The tail population is the number above 0.20 eV relative to a 500 K Maxwellian. The tail temperature is the local slope around 0.20 eV.

| \(n/n_c\) | \(P_{ee}/P_{LO}\) | Tail population | Tail \(T\) (K) |
|---|---|---|---|
| 0.1 | 0.19 | 0.005 | 305 |
| 0.3 | 0.44 | 0.02 | 318 |
| 1 | 1.0 | 0.09 | 359 |
| 3 | 1.8 | 0.19 | 399 |

The tail approaches the bath slowly. Even at \(3n_c\), which is also above the static crossover for thermal partners, it holds a fifth of the Maxwellian number. That density, \(1.1\times10^{18}\) cm\(^{-3}\), exceeds the effective density of states, so the last row, computed without degeneracy, is only indicative. Equality of the powers is thus a mark on a gradual approach to a heated Maxwellian, and it does not guarantee one in the tail. A quantity governed by the tail, such as transfer to higher valleys, would be overestimated by a 500 K Maxwellian in this model. The numbers in the table belong to static screening. Dynamic screening strengthens the exchange and roughly doubles the tail population, to about 0.2 at \(n_c\) and 0.4 at \(3n_c\), with tail temperatures near 395 and 445 K; the tail is still well short of the Maxwellian.

Holding the bath Maxwellian is itself an assumption. Since \(k_BT_e\) exceeds \(\hbar\omega_{LO}\), many bath electrons can emit phonons too, and some source must keep them hot.

## Limits of the estimate for real GaAs

The material values are typical but rough, and the temperatures are chosen. The following changes are relative to the simplest static result, \(3.65\times10^{17}\) cm\(^{-3}\), each made alone.

- **Degeneracy.** The band-bottom occupation is 0.31. Correcting \(\kappa\) for it gives 3.4; Pauli blocking is left out.
- **Lattice response.** Using \(\epsilon_\infty\) instead of \(\epsilon_s\) between electrons gives 2.4. The true response lies with \(\epsilon_s\) for slow transfers and with \(\epsilon_\infty\) for transfers well above \(\hbar\omega_{LO}\).
- **Exchange.** If the electrons are identical and the faster one is followed after each collision, \(L\) at fixed density falls from 1.23 to 0.77. The crossover rises by much more than the ratio 1.6 of these values, because \(L\) keeps falling as the density grows. Only near \(1.5\times10^{18}\) cm\(^{-3}\), where \(L\approx0.30\), does \(nL\) reach the required \(4.5\times10^{17}\) cm\(^{-3}\). That is about four times the value without exchange, and beyond the range of the nondegenerate formula. The root is also fragile: \(nL\) peaks at only \(4.7\times10^{17}\) cm\(^{-3}\), near \(n=2.5\times10^{18}\) cm\(^{-3}\), so a further reduction of \(L\) by about 5 % would leave no crossing in this model.
- **Lattice at 300 K.** Counting stimulated emission gives 5.9. Subtracting the energy regained by absorption brings it back to 3.5.
- **Born approximation.** Exact phase shifts for the screened repulsion lower \(L\) at fixed density from 1.23 to 1.12. The crossover rises to 4.3.
- **Nonparabolicity.** With a gap of 1.42 eV, the mass \(\hbar k/v\) of the test electron at 0.20 eV is about 25 % larger. This hardly moves the crossover. The lower speed affects both powers alike, and the mass in \(n_0\) is that of the recoiling partner. About three quarters of \(P_{ee}\) goes to partners that recoil with less than 0.1 eV, where the mass is at most about 12 % larger. Using the nonparabolic dispersion for both electrons, without the change in the Bloch overlaps, gives 3.6.

Three further effects are not sized. Photoexcited samples contain holes, which take up energy and add screening. Phonons emitted faster than they decay are reabsorbed, which weakens the net cooling. Above the L valley, at roughly 0.29 eV, intervalley scattering opens another loss channel, and (5) no longer compares the relevant rates.
